Migration and the dissolution flux of a divalent metal in its chloride

**Problem**

A metal M dissolves anodically by M → M²⁺ + 2e⁻ into a solution of its pure chloride MCl₂. Next to the metal lies a stagnant film of thickness L. The coordinate x runs from the metal (x = 0) into the solution (x = L), and the cation concentration is c_w at x = 0 and c_b at x = L, with c_w > c_b.

(a) Show that the steady cation flux is three times the flux that diffusion of the cation alone would give at the same c_w − c_b and the same L. Say what the chloride does, although its flux is zero.

(b) Inert NaCl is added, with bulk concentration s. Find how the factor depends on s.

(c) Replace the stagnant film by a convective layer in which the velocity normal to the metal is −βy², y being the distance from the metal. Find the factor at equal stirring.

(d) Evaluate the results for a nickel anode in NiCl₂ at 298.15 K, with c_b = 0.050 mol/L, c_w = 0.100 mol/L and L = 50 µm. Take D₊ = 0.70×10⁻⁵ cm²/s for Ni²⁺ and D₋ = 2.0×10⁻⁵ cm²/s for Cl⁻, both rough values. Estimate the errors due to space charge, non-ideality and weak ion pairing.

**Solution**

**Assumptions and conventions**

In parts (a) to (c) the solution is dilute and ideal, the salt is fully dissociated, and hydrolysis is ignored. The diffusivities are constant. Chloride neither reacts at the metal nor enters it, and the slow recession of the surface is neglected. The film is taken as electroneutral; part (d) examines this.

Fluxes are positive away from the metal. The symbol φ is the electric potential divided by RT/F, and a prime means d/dx. The Nernst–Planck flux of an ion with charge number z is

N = −D(c′ + z c φ′).

The first term is diffusion and the second is migration. The reference flux, cation diffusion alone, is

N_diff = D₊(c_w − c_b)/L.

**(a) The pure chloride**

In the steady state no ion accumulates, so each flux is the same at every x. The chloride flux vanishes at the metal and therefore vanishes throughout the film. Writing c for the cation and c₋ for the chloride concentration,

N₊ = −D₊(c′ + 2cφ′),

0 = −D₋(c₋′ − c₋φ′).

The second equation gives

φ′ = c₋′/c₋.

The chloride diffusivity has dropped out. Electroneutrality requires c₋ = 2c, hence c₋′ = 2c′ and

φ′ = 2c′/(2c) = c′/c.

The migration term in the cation flux is then

−2D₊cφ′ = −2D₊c(c′/c) = −2D₊c′.

It has the sign of the diffusion term −D₊c′ and twice its size. Adding the two,

N₊ = −D₊c′ − 2D₊c′ = −3D₊c′.

Since N₊ and D₊ are constant, c′ is constant and the profile is linear, with c′ = −(c_w − c_b)/L. Therefore

N₊ = 3D₊(c_w − c_b)/L = 3N_diff,

which is the result to be shown.

The mechanism can be read from the signs. Electroneutrality makes chloride more concentrated at the metal than in the bulk, so chloride tends to diffuse outward. To hold it at rest, the potential must fall outward, which pulls the anions back toward the metal. The same field pushes the cations outward. Integrating φ′ = c′/c gives the potential difference, metal side minus bulk side:

φ(0) − φ(L) = ln(c_w/c_b).

In volts this is (RT/F) ln(c_w/c_b).

The two units of migration come from the cation's charge. For a cation of charge z in its pure chloride, c₋ = zc again gives φ′ = c′/c, and the flux is −(1 + z)D₊c′. A monovalent cation has the factor 2.

The reference must be kept in view. If the flux is compared with diffusion at the salt diffusivity D, derived in part (c), the ratio is 3D₊/D = 1 + 2D₊/D₋, which depends on the anion. The factor 3 belongs to the comparison with D₊.

**(b) Added inert salt**

Let S(x) be the sodium and m(x) the chloride concentration. Neither ion has a flux, so

S′ + Sφ′ = 0,  m′ − mφ′ = 0.

It follows that (mS)′ = m′S + mS′ = mSφ′ − mSφ′ = 0. The product mS keeps its bulk value

K = s(2c_b + s).

Electroneutrality reads m − S = 2c. The sum of the two concentrations follows from

(m + S)² = (m − S)² + 4mS = 4c² + 4K,

so m + S = 2√(c² + K). Differentiating the electroneutrality condition,

2c′ = m′ − S′ = (m + S)φ′ = 2√(c² + K) φ′,

which gives φ′ = c′/√(c² + K). The added ions weaken the field for a given c′. The cation flux becomes

N₊ = −D₊c′[1 + 2c/√(c² + K)].

Integrate from x = 0 to L. The left side gives N₊L. On the right, the integral of 2c/√(c² + K) over c is 2√(c² + K). Dividing by D₊(c_w − c_b),

N₊/N_diff = 1 + 2[√(c_w² + K) − √(c_b² + K)]/(c_w − c_b).

For s = 0, K = 0 and the bracket is c_w − c_b, so the factor is 3. For s much larger than c_w, the bracket is approximately (c_w² − c_b²)/(2√K) and √K ≈ s. Then

N₊/N_diff ≈ 1 + (c_w + c_b)/s.

The factor tends to 1, so N_diff is the flux approached in a large excess of inert salt. This comparison holds D₊, L and both cation concentrations fixed.

**(c) Equal stirring instead of equal film thickness**

The concentrations now depend on the distance y alone, and primes in this part mean d/dy. With normal velocity v = −βy², the steady balances of cation and chloride in the pure salt are

v c′ = D₊[c″ + 2(cφ′)′],

v c′ = D₋[c″ − (cφ′)′].

The second has been divided by 2 after setting c₋ = 2c. To remove the potential, divide the first by D₊, divide the second by D₋ and double it, and add:

v c′(1/D₊ + 2/D₋) = 3c″.

This is v c′ = Dc″ with the salt diffusivity

D = 3/(1/D₊ + 2/D₋) = 3D₊D₋/(2D₊ + D₋).

Inserting v gives c″ = −(β/D)y²c′, whose solution is

c′(y) = c′(0) exp[−βy³/(3D)].

Integrating from the metal to the bulk,

c_w − c_b = −c′(0) ∫₀^∞ exp[−βy³/(3D)] dy.

The substitution y = (3D/β)^(1/3) u turns the integral into (3D/β)^(1/3) times a pure number. The effective film thickness, defined as δ = −(c_w − c_b)/c′(0), thus varies as D^(1/3).

At the metal v = 0 and the chloride flux is zero, so the argument of part (a) holds there and N₊ = −3D₊c′(0) = 3D₊(c_w − c_b)/δ. In a large excess of inert salt the cation obeys v c′ = D₊c″, its flux is D₊(c_w − c_b)/δ₀, and δ₀ varies as D₊^(1/3). This last flux takes the place of N_diff here, with δ₀ instead of L. At equal β and equal concentration difference,

N₊/N_diff = 3δ₀/δ = 3(D₊/D)^(1/3).

When D > D₊, which by the formula for D means D₋ > D₊, the pure salt has the thicker layer and the factor is below 3. The tripling is a statement at fixed film thickness.

**(d) The nickel anode**

*Fluxes and currents.* The concentration difference is 0.050 mol/L = 5.0×10⁻⁵ mol/cm³, and L = 5.0×10⁻³ cm. Hence

N_diff = (7.0×10⁻⁶)(5.0×10⁻⁵)/(5.0×10⁻³) = 7.0×10⁻⁸ mol/(cm² s),

N₊ = 3N_diff = 2.1×10⁻⁷ mol/(cm² s).

The cation alone carries the current, so i = 2FN₊. This gives 40.5 mA/cm², against 13.5 mA/cm² for diffusion alone. Read the other way, at a fixed 40.5 mA/cm² diffusion alone would need a concentration difference of 0.150 mol/L instead of 0.050 mol/L. In this model migration reduces the steady build-up of salt at the metal for a given current.

In the ideal model the potential drop across the film is (RT/F) ln 2 = 17.8 mV. The salt diffusivity is

D = 3(0.70)(2.0)/(1.40 + 2.0) × 10⁻⁵ = 1.24×10⁻⁵ cm²/s,

and the time scale for reaching the steady state is L²/D ≈ 2 s. Relative to diffusion with D, the flux is larger by a factor of 1 + 2(0.70)/2.0 = 1.70.

*Added NaCl.* For s = 0.50 mol/L, K = 0.50(0.10 + 0.50) = 0.30 (mol/L)², and the factor is

1 + 2(√0.3100 − √0.3025)/0.050 = 1.27.

It is 2.29 at s = 0.05 mol/L and 1.06 at 2.5 mol/L. These values belong to the ideal, fully dissociated model. With the trial pairing constant used below, 23% of the bulk nickel would be paired at 0.50 mol/L, which lowers the factor there from 1.27 to 1.22. More than half would be paired at 2.5 mol/L, so the value there shows only the trend. Inert salt equal to the bulk nickel concentration therefore leaves much of the migration in place.

*Equal stirring.* Here D/D₊ = 1.76, and the factor is 3/1.76^(1/3) = 2.48. A numerical integration of the separate ion balances, which does not use D, also gives 2.48. Both solutions are given the same β and D₊ here. A large excess of NaCl makes the reference solution more viscous, which lowers both, so for a disk electrode at equal rotation speed the factor would be higher.

*Space charge.* The field in the film needs some charge to produce it, so electroneutrality is an approximation. Measure x in L and concentrations in c_b, let p and m be the scaled cation and chloride concentrations, and let g = φ′. The equations without electroneutrality are

p′ = −n − 2pg,  m′ = mg,  ε²g′ = −(2p − m).

Here n is the flux in units of D₊c_b/L, and ε = √(ε_rε₀RT/(F²c_b))/L, with ε_r the relative permittivity of water. Because c_w − c_b = c_b in this example, n is the required factor. Adding the first two equations and using the third,

p′ + m′ = −n − (2p − m)g = −n + ε²gg′.

Take an uncharged wall, g(0) = 0, and a neutral outer edge. Integration over the film gives

n = p(0) + m(0) − p(1) − m(1) + ε²g(1)²/2.

The last term is of order ε². What remains is m(0), which differs from 2p(0) = 4 because of the charge near the wall. Differentiating the third equation and inserting the first two gives

ε²g″ = 2n + (4p + m)g.

Near the wall, to leading order, n = 3, p = 2 and m = 4, so ε²g″ = 6 + 12g. The solution that vanishes at the wall and joins the neutral film is

g = −½[1 − exp(−√12 x/ε)].

Its slope at the wall is −√3/ε, so 2p(0) − m(0) = −ε²g′(0) = √3 ε. Thus m(0) = 4 − √3 ε, and with p(1) + m(1) = 3,

n ≈ 2 + 4 − √3 ε − 3 = 3 − √3 ε.

Positive charge at the wall builds up the outward field and slightly lowers the chloride concentration there, and with it the flux. Numerical solution of the full equations gives 2.9658, 2.9828 and 2.9914 for ε = 0.020, 0.010 and 0.005; the formula gives 2.9654, 2.9827 and 2.9913. Extrapolation of the numerical values to ε = 0 gives 3.000. At ε = 0.005 the migration share of the flux at mid-film is 0.667, as expected from part (a). For the nickel film, with ε_r = 78.4, ε = 3.85×10⁻⁵, and the factor is lowered by about 7×10⁻⁵. Electroneutrality is an excellent approximation in the film. This shift is for an uncharged wall. A real metal surface usually carries charge, and the ion concentrations inside its thin double layer can differ strongly from those just outside. For such a surface, c_w must be read as the concentration just outside the double layer.

*Non-ideality.* Replace each concentration in the driving force by an activity. Zero chloride flux then gives φ′ = (ln c₋γ₋)′, and the cation flux is

N₊ = −D₊c[(ln cγ₊)′ + 2φ′]
 = −D₊c[3(ln c)′ + (ln γ₊ + 2 ln γ₋)′].

The constant 2 in c₋ = 2c disappears on differentiation. The mean activity coefficient satisfies 3 ln γ± = ln γ₊ + 2 ln γ₋, so

N₊ = −3D₊c′[1 + d ln γ±/d ln c].

The factor is 3 times the average of the bracket over concentration between c_b and c_w. The reference is still D₊(c_w − c_b)/L, which assumes a constant cation activity coefficient in the excess salt. The Davies equation, an empirical estimate, gives

ln γ± = −2A[√I/(1 + √I) − 0.3I],

with ionic strength I = 3c in mol/L and A = 1.176 (L/mol)^(1/2). The average of d ln γ±/d ln c is −0.097, so the factor is 3(1 − 0.097) = 2.71. The Davies equation has no parameters specific to nickel chloride. A Pitzer equation fitted to NiCl₂ gives an average of about −0.15 to −0.17 and a factor of about 2.55 to 2.48, depending on the parameter set, so the Davies value understates the correction. The activity coefficient falls toward the metal, so the activity varies less across the film than the concentration does, and the driving force is weaker than in the ideal solution.

This estimate corrects the driving force only. The moving ions also affect one another through the flow of the water between them, which the flux law used here leaves out. A rough estimate uses the Debye–Hückel ion distribution, with ideal driving forces and the dilute value of D₊ kept in the reference. In linearised form, with a distance of closest approach of 0.3 to 0.6 nm, it gives a factor of 2.45 to 2.6 from this effect alone. The linearisation is poor for a divalent ion, and keeping the full Boltzmann exponential of the same potential gives 2.8 to 3.0. The estimate suggests a lowering but does not fix its size.

*Weak pairing.* Suppose that some nickel forms NiCl⁺. Let a, q and X be the concentrations of free Ni²⁺, pairs and free chloride, with q = kaX. Take k = 0.50 L/mol as a trial value, not a measured constant, and give the pair the diffusivity D₊. Now the total chloride flux, free plus paired, is zero:

D₋(X′ − Xφ′) + D₊(q′ + qφ′) = 0.

Solving for the field,

φ′ = (D₋X′ + D₊q′)/(D₋X − D₊q).

With T = a + q the total nickel concentration and X = 2a + q by electroneutrality, the total nickel flux is

N = −D₊[T′ + (2a + q)φ′] = −D₊(T′ + Xφ′).

To see the trend, keep first order in k and write r = D₊/D₋. Then q ≈ 2kT², X = 2T − q and q/X ≈ kT. Dividing numerator and denominator of φ′ by D₋,

Xφ′ = (X′ + rq′)/(1 − rq/X)
 ≈ X′ + rq′ + 2rkTT′
 = 2T′ − kT(4 − 6r)T′.

Averaging T between c_b and c_w gives the factor

3 − k(c_w + c_b)(2 − 3r).

With r = 0.35 this is 3 − 0.50(0.150)(0.95) = 2.93. Integration without the expansion gives 2.94, with 9% of the nickel paired at the wall. Here the total nickel concentrations at the two edges are held at 0.050 and 0.100 mol/L. The result depends on the diffusivity assumed for the pair: the factor is 2.81 if it is 0.5D₊ and 3.07 if it is 1.5D₊, so even the sign of this correction is not fixed.

**How far the numbers apply to a real anode**

A film of tens of micrometres is a reasonable scale for a stirred solution, and the diffusivities are rough values for dilute solution. For the pure chloride and the present numbers, comparing at equal β and D₊ in a convective layer moves the factor from 3 to 2.48. The activity correction moves it from 3 to 2.71 with the Davies equation and to about 2.5 with the Pitzer equation. The coupling of the ions through the water moves it to somewhere between about 2.45 and 3.0, depending on how the ion distribution is approximated. These are separate estimates, and they have not been combined. In an unstirred cell the dissolved salt changes the density and can drive its own flow, so L is not an independent input. A passive oxide on nickel may also prevent the assumed uniform dissolution. In a pit or under a salt film the concentrations can reach several mol/L, far above those used here. Neither constant diffusivities nor the Davies equation can be relied on there. The factor 3 is then a reference value for the ideal model, not a prediction. The main computed values are collected in the numerical output below, which does not include the Pitzer estimate or the estimate of ion coupling through the water.

Calculated quantities

```
temperature: 298.15 K
cation diffusivity: 7.00e-06 cm2/s
chloride diffusivity: 2.00e-05 cm2/s
film thickness: 50.0 um
bulk, wall concentration: 0.050, 0.100 mol/L
concentration difference: 0.050 mol/L
flux, cation diffusion alone: 7.000e-08 mol/(cm2 s)
flux with migration: 2.100e-07 mol/(cm2 s)
current density, diffusion alone: 13.51 mA/cm2
current density with migration: 40.52 mA/cm2
potential drop across film: 17.81 mV
salt diffusivity: 1.235e-05 cm2/s
settling time scale L^2/D_salt: 2.02 s
flux over salt-diffusivity flux: 1.700 (ratio)
space-charge factor, Debye parameter 0.020: 2.96579 (ratio)
space-charge factor, Debye parameter 0.010: 2.98279 (ratio)
space-charge factor, Debye parameter 0.005: 2.99137 (ratio)
space-charge factor, extrapolated: 2.99995 (ratio)
migration share at mid-film: 0.6667 (fraction)
numerical potential drop: 0.6910 RT/F
factor at wall/bulk = 10: 2.9962 (ratio)
factor for monovalent cation: 1.9950 (ratio)
NaCl 0.05 mol/L: formula 2.2915, numerical 2.2868 (ratio)
NaCl 0.50 mol/L: formula 1.2711, numerical 1.2706 (ratio)
NaCl 2.50 mol/L: formula 1.0588, numerical 1.0588 (ratio)
convective factor, formula: 2.4825 (ratio)
convective factor, numerical: 2.4825 (ratio)
relative permittivity of water: 78.4 (ratio)
Davies coefficient, natural log: 1.1757 (L/mol)^0.5
mean d ln gamma / d ln c: -0.0966 (number)
factor with activity estimate: 2.710 (ratio)
trial pairing constant: 0.50 L/mol
paired fraction of metal at wall: 0.0873 (fraction)
factor with pairing: 2.940 (ratio)
Debye length in bulk: 0.785 nm
Debye parameter of example: 3.85e-05 (ratio)
factor shift from space charge: 6.6e-05 (ratio)
```
